# Maxwell-Wagner Charge and Relaxation Time of Two Leaky Buffer Layers

Two uniform layers, stacked between plane electrodes, have thicknesses $d_1,d_2$, permittivities $\varepsilon_1,\varepsilon_2$ and ohmic conductivities $s_1,s_2$. At $t=0$ the top electrode, next to layer 1, is raised to a potential $V$ above the bottom one. Let $\sigma$ be the free charge per area that collects where the layers meet. Field times permittivity is a charge per area, and permittivity divided by conductivity is a time. Since the laws involved are linear, $\sigma$ is proportional to $V$ if the structure starts uncharged, and dimensions then require

$$
\sigma(t)=\frac{\varepsilon_1V}{d_1}\,
F\!\left(\frac{\varepsilon_2}{\varepsilon_1},\frac{s_2}{s_1},\frac{d_2}{d_1},\frac{s_1t}{\varepsilon_1}\right).
$$

A symmetry restricts $F$ further. Turning the stack upside down exchanges the labels 1 and 2 and reverses the sign of $V$, but it cannot change the charge at the interface. Together with proportionality to $V$, this means that $\sigma$ at fixed $V$ changes sign when the labels are exchanged. Identical layers therefore collect no charge. Which unlike layers also collect none has to be found from the equations of motion. The time that governs the growth of $\sigma$ from an uncharged start, unlike $\sigma$ itself, must be unchanged by the exchange.

Let $x$ run from the top electrode to the bottom one, and let $E$ be the field component along $+x$. The potential falls along $x$ when $V>0$, so $E$ is then positive in the uncharged stack. The problem is one-dimensional, the material constants do not depend on field or time, the electrodes supply whatever current the layers carry, and at least one conductivity is positive. Fields and charges are counted from the unbiased state, so fixed charges present before the step drop out of the linear equations.

Inside layer $i$, Gauss's law, Ohm's law and charge conservation read

$$
\varepsilon_i\frac{\partial E}{\partial x}=\rho,\qquad J=s_iE,\qquad
\frac{\partial\rho}{\partial t}=-\frac{\partial J}{\partial x}.
$$

Since $s_i$ is constant within the layer, substitution gives

$$
\frac{\partial\rho}{\partial t}=-s_i\frac{\partial E}{\partial x}
=-\frac{s_i}{\varepsilon_i}\rho .
$$

Bulk charge decays where it sits, with the dielectric time $\tau_i=\varepsilon_i/s_i$. If it is zero at the start it remains zero, whatever the voltage does. Each layer then has a uniform field, $E_1$ or $E_2$, and the remaining unknown is the interface charge.

The fields obey two constraints, one from the applied voltage and one from Gauss's law across the interface:

$$
E_1d_1+E_2d_2=V,\qquad \varepsilon_2E_2-\varepsilon_1E_1=\sigma .
$$

The first gives $E_2=(V-E_1d_1)/d_2$. Putting this into the second and multiplying by $d_2$,

$$
\varepsilon_2V-\varepsilon_2d_1E_1-\varepsilon_1d_2E_1=d_2\sigma .
$$

With the abbreviation $D=\varepsilon_1d_2+\varepsilon_2d_1$, this is

$$
E_1=\frac{\varepsilon_2V-d_2\sigma}{D}.
$$

For the other field,

$$
E_2=\frac{V-E_1d_1}{d_2}
=\frac{(\varepsilon_1d_2+\varepsilon_2d_1)V-\varepsilon_2d_1V+d_1d_2\sigma}{d_2D}
=\frac{\varepsilon_1V+d_1\sigma}{D}.
$$

Positive interface charge weakens the field above it and strengthens the field below it, as the signs show.

The initial value of $\sigma$ follows from conservation. Current $J_1=s_1E_1$ arrives at the interface from above and $J_2=s_2E_2$ leaves below, so

$$
\frac{d\sigma}{dt}=s_1E_1-s_2E_2 .
$$

If the voltage rises during a short interval, the fields stay bounded, and the integral of the right-hand side over that interval vanishes with its length. Hence $\sigma(0^+)=0$. The electrode charges do jump, because the external circuit delivers them. The fields just after the step are those of two capacitors in series, $E_1(0^+)=\varepsilon_2V/D$ and $E_2(0^+)=\varepsilon_1V/D$.

Inserting the fields into the conservation law and collecting terms,

$$
\frac{d\sigma}{dt}
=\frac{(s_1\varepsilon_2-s_2\varepsilon_1)V-(s_1d_2+s_2d_1)\sigma}{D}.
$$

The coefficient of $\sigma$ defines the relaxation time, and the value of $\sigma$ at which the right-hand side vanishes is the final charge:

$$
\tau=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{s_1d_2+s_2d_1},\qquad
\sigma_\infty=\frac{(s_1\varepsilon_2-s_2\varepsilon_1)V}{s_1d_2+s_2d_1}.
$$

The equation becomes $d(\sigma-\sigma_\infty)/dt=-(\sigma-\sigma_\infty)/\tau$. With $\sigma(0^+)=0$ its solution is

$$
\sigma(t)=\sigma_\infty\left(1-e^{-t/\tau}\right).
$$

Exchanging the labels reverses $\sigma_\infty$ and leaves $\tau$ unchanged, as the symmetry demands. The final fields follow from the condition that both layers carry the same current, $s_1E_1=s_2E_2$, together with the voltage constraint:

$$
E_1(\infty)=\frac{s_2V}{s_1d_2+s_2d_1},\qquad
E_2(\infty)=\frac{s_1V}{s_1d_2+s_2d_1}.
$$

The transient is thus a passage from a division of voltage set by permittivities to one set by conductivities. The interface charge is what makes the second division compatible with Gauss's law.

The relaxation rate can be rearranged as

$$
\frac1\tau=\frac{\varepsilon_1d_2}{D}\frac1{\tau_1}
+\frac{\varepsilon_2d_1}{D}\frac1{\tau_2}.
$$

The two weights are positive and add to one, so $\tau$ lies between $\tau_1$ and $\tau_2$. Dividing numerator and denominator of $\tau$ by $d_1d_2$ gives a circuit reading: $\tau=(C_1+C_2)/(G_1+G_2)$, where $C_i=\varepsilon_i/d_i$ and $G_i=s_i/d_i$ are capacitance and conductance per area. The layers are in series for the applied voltage, but in parallel for charge at the interface, which can relax towards either electrode while their potentials are held fixed.

There is one time constant because the uncharged start excites one mode. Bulk charge prepared in layer $i$ would decay with $\tau_i$ and, through its field, drive the interface charge with that time as well. This was tested on a discrete version of the full continuum equations, with the layers of the example below cut into 6 and 9 cells and charge allowed at all 14 internal cell boundaries. Its decay rates are five equal to $1/\tau_1$, eight equal to $1/\tau_2$ and one equal to $1/\tau$, within a relative tolerance of $10^{-6}$. Started without charge, it reproduced $\sigma(t)$ at 0.5, 3, 10 and 40 s to a relative $10^{-8}$.

For $V\ne0$ and $t>0$ the factor $1-e^{-t/\tau}$ is not zero. The charge therefore vanishes at all times if and only if

$$
s_1\varepsilon_2=s_2\varepsilon_1 .
$$

When both layers conduct, this says $\varepsilon_1/s_1=\varepsilon_2/s_2$: the dielectric times are equal. If one layer conducts and the other does not, the condition cannot be met. Neither thickness nor voltage enters, because the condition states that the initial capacitive fields already carry equal currents, $s_1\varepsilon_2V/D=s_2\varepsilon_1V/D$. Leakage still flows, and charge left from an earlier treatment still decays with $\tau$, but the voltage does not drive the mode. When the condition fails and $V>0$, the charge is positive if layer 1 has the shorter dielectric time and negative if layer 2 has it.

The same condition works for a graded stack. Suppose that $\varepsilon(x)$ and $s(x)$ vary but keep a constant ratio, $s(x)=\varepsilon(x)/T_0$. Then

$$
\frac{\partial\rho}{\partial t}=-\frac{\partial}{\partial x}(sE)
=-\frac1{T_0}\frac{\partial}{\partial x}(\varepsilon E)=-\frac{\rho}{T_0},
$$

so an initially uncharged stack stays uncharged. Equal permittivities are not needed, nor are equal conductivities; their ratio matters.

Two limits show how differently thickness and conductivity act. If layer 1 blocks current, $s_1\to0$, then

$$
\sigma_\infty\to-\frac{\varepsilon_1V}{d_1},\qquad
\tau\to\tau_2\left(1+\frac{\varepsilon_1d_2}{\varepsilon_2d_1}\right).
$$

The whole voltage ends up across the blocking layer, and the conducting layer must also charge the capacitance of its neighbour, which makes $\tau$ longer than $\tau_2$. If instead layer 1 becomes very thin at fixed material constants with $s_1>0$, then $D\to\varepsilon_1d_2$ and $\tau\to\tau_1$. The thin layer sets the time because it dominates both the capacitance and the conductance seen from the interface.

Current collapse is a drop in the current a transistor can carry after it has been held at high voltage. The link to it appears when the top electrode is the two-dimensional electron gas that forms the transistor's conducting channel. Gauss's law gives the electrode a charge $\varepsilon_1E_1$ per area. A positive value means missing electrons, so the channel loss is

$$
\Delta q=\varepsilon_1E_1=\frac{\varepsilon_1\varepsilon_2V}{D}
-\frac{\varepsilon_1d_2}{D}\sigma .
$$

The description holds while this loss is smaller than the channel charge, since an emptied channel is no longer an electrode. When the voltage is removed, the first term disappears at once and the second remains, because $\sigma$ is again continuous. With $V=0$ the equation of motion is $d\sigma/dt=-\sigma/\tau$. Negative interface charge therefore leaves the channel short of electrons, and in this linear model it recovers with the same time $\tau$ that governed charging. Positive interface charge would leave extra electrons.

The numbers that follow use rough values in the regime of a gallium nitride power transistor on silicon. Layer 1 is carbon-doped GaN with $d_1=2000$ nm, relative permittivity 10 and conductivity $1\times10^{-13}$ S/cm. Layer 2 stands for the AlGaN strain-relief stack, with $d_2=3000$ nm, relative permittivity 9 and conductivity $2\times10^{-13}$ S/cm. The step is 400 V, held for 10 s, and the channel holds $9\times10^{12}$ electrons per cm².

The dielectric times are 8.85 s and 3.98 s. In units of the vacuum permittivity, $D=10\times3000+9\times2000=48\,000$ nm, so the weights are $30/48$ and $18/48$ and

$$
\frac1\tau=\frac{30}{48}\frac1{8.854\ \mathrm{s}}
+\frac{18}{48}\frac1{3.984\ \mathrm{s}}
=0.1647\ \mathrm{s^{-1}},\qquad \tau=6.07\ \mathrm{s}.
$$

Just after the step, $E_1=9\times400/48\,000=0.075$ V/nm, or 0.75 MV/cm, and $E_2=0.83$ MV/cm. In the final state the field ratio is the inverse conductivity ratio, so

$$
E_1(\infty)=\frac{2\times400\ \mathrm V}{(1\times3000+2\times2000)\ \mathrm{nm}}
=0.114\ \mathrm{V/nm}=1.14\ \mathrm{MV/cm},
$$

and $E_2(\infty)=0.57$ MV/cm. The more resistive upper layer has taken over voltage from the lower one. The corresponding charge $\varepsilon_2E_2-\varepsilon_1E_1$ is $-0.557$ µC/cm², or $3.5\times10^{12}$ negative elementary charges per cm².

After 10 s the exponential is $e^{-10/6.071}=0.193$, and the interface holds $0.807\times(-0.5565)=-0.449$ µC/cm². The channel loss has meanwhile grown from 0.664 to 0.945 µC/cm². At release, the part due to the interface charge remains:

$$
\Delta q=\frac{30}{48}\times0.4493\ \mathrm{\mu C/cm^2}
=0.281\ \mathrm{\mu C/cm^2}.
$$

This is $1.75\times10^{12}$ electrons per cm², or 19.5 % of the channel. If the loss were uniform and the mobility unchanged, the channel resistance would be higher by the factor $1/(1-0.195)=1.24$. After another 10 s without bias the loss is $0.193\times0.281=0.054$ µC/cm², or 3.8 % of the channel.

The matched conductivity of layer 2, with everything else held fixed, is $s_1\varepsilon_2/\varepsilon_1=9\times10^{-14}$ S/cm. A root search in the discrete continuum model, which asked for zero interface charge 3 s after the step, found this value both for the present thicknesses and for layers of 500 and 4000 nm. The assumed $2\times10^{-13}$ S/cm lies above it, which is why the charge is negative.

A switching transistor sees a repeated voltage rather than one step. For any $V(t)$ the equation of motion can be written $\tau\,d\sigma/dt=\kappa V(t)-\sigma$, with $\kappa=\sigma_\infty/V$ a constant of the stack. Averaging over one period of the repeating state removes the derivative, because $\sigma$ returns to its starting value, and leaves $\langle\sigma\rangle=\kappa\langle V\rangle$. If the voltage alternates between 0 and $V_0$, then $\sigma$ stays between 0 and $\kappa V_0$, its rate of change is at most $|\kappa|V_0/\tau$ in size, and the ripple is small when the period is much shorter than $\tau$. With 400 V applied for half of each short period, the ohmic example gives a nearly steady charge of $-0.278$ µC/cm² and a channel loss of 0.174 µC/cm² in the intervals without voltage. That is about 12 % of the channel.

Fields near 1 MV/cm put Ohm's law in doubt. Let the current in each layer be a nonlinear function $J_i(E_i)$ that rises with the field. Fixed charges no longer drop out of nonlinear equations, so the unbiased stack is now taken to be free of field. Within a layer, charge conservation gives $\partial\rho/\partial t=-(dJ_i/dE)\,\rho/\varepsilon_i$, so an uncharged bulk again stays uncharged and each layer keeps a uniform field. The two constraints on the fields are unaffected, so small changes $\delta V$ and $\delta\sigma$ about a steady state give

$$
\frac{d\,\delta\sigma}{dt}=g_1\delta E_1-g_2\delta E_2,\qquad
g_i=\frac{dJ_i}{dE_i},
$$

where $\delta E_1=(\varepsilon_2\delta V-d_2\delta\sigma)/D$ and $\delta E_2=(\varepsilon_1\delta V+d_1\delta\sigma)/D$. This is the earlier problem with $s_i$ replaced by $g_i$. To leading order, a small extra step therefore relaxes with a single time, given by the same formula with differential conductivities.

Poole-Frenkel conduction, in which the field lowers the barrier for emission from traps that are left charged when the carrier escapes, gives a specific case. In its classical one-dimensional form,

$$
J_i=s_iE\exp\!\left[a\left(\sqrt{|E|}-\sqrt{E_m}\right)\right],\qquad
g_i=\frac{J_i}{E}\left(1+\frac{a\sqrt E}{2}\right)\quad(E>0).
$$

The conductivities are set to the previous values at the mean field $E_m=0.8$ MV/cm. With a relative optical permittivity of 5.3 in both layers, the barrier lowering there is 0.295 eV, which at 300 K makes $a\sqrt{E_m}\approx11.4$. An extra step of 0.1 V on the steady state at 400 V then relaxes in 0.849 s by direct integration of the nonlinear equation, and in 0.850 s by the formula with $g_i$.

The full 400 V step changes much more. The final charge falls from $-0.557$ to $-0.142$ µC/cm², about a quarter of the ohmic value. Near $E_m$ the current varies as the power $1+11.4/2=6.7$ of the field, so a conductivity ratio of 2 needs a field ratio of about $2^{1/6.7}=1.11$ to equalize the currents. The computed fields, 0.850 and 0.767 MV/cm, have this ratio. Charging to 63 % of the final value takes 0.89 s instead of 6.07 s, in keeping with the larger differential conductivity.

Recovery goes the other way. After a long stress the residual channel loss is 0.088 µC/cm², against 0.348 µC/cm² in the ohmic model. It corresponds to a field of only 0.10 MV/cm in layer 1 and 0.07 MV/cm, reversed, in layer 2. At these fields the exponential factors are about $6\times10^{-4}$ and $3\times10^{-4}$, which put the initial recovery time near $10^4$ s, and the decay slows further as the fields fall. The computed time for the charge to drop to 37 % is $3.3\times10^4$ s, or about nine hours. This figure depends on the one-dimensional form: averaging the emission over all directions, with the conductivities again fixed at $E_m$, shortens it to about $9\times10^3$ s if the barrier is left unchanged in the hemisphere against the field, or $1.0\times10^4$ s if it is raised there. Equal charging and recovery times are thus a property of ohmic layers, not of two-layer stacks in general.

Compared with a real buffer, the micrometre thicknesses and the step of several hundred volts are representative. The conductivities are rough and can differ between wafers by orders of magnitude, and their ratio of two was chosen for illustration. Ohm's law is the assumption most exposed: if conduction follows the Poole-Frenkel form above, the final stored charge shrinks by a factor of about four (about three after the 10 s stress) and the recovery lengthens by a factor of several thousand. Heating changes the time by a factor of similar size, but shortens it. With a rough activation energy of 0.8 eV in both layers, the ohmic $\tau$ falls from 6.07 s at 300 K to 0.68 ms at 425 K, while $\sigma_\infty$, which depends on the ratio of conductivities, stays the same. Unequal activation energies would change that ratio and the charge with it. The electrodes are a further idealization, and a serious one. If the carbon-doped GaN is p-type, its junction with the channel is reverse-biased during the stress and can block current. Suppose that layer 2 has the matched conductivity, but that an extra 100 nm under the channel, with relative permittivity 10, conducts ten times less than layer 1. An ohmic three-layer calculation then leaves 42 % of the channel charge missing after the 10 s stress, where the two-layer condition predicts no loss. Under bias the channel is by then about 88 % depleted and would be empty after about 13 s, so this example holds only for a stress shorter than that. Matching the two layers therefore prevents stored charge only if the channel contact supplies the current they carry, and only if the GaN/AlGaN boundary, which in a real stack has a band offset and polarization charge, passes that current without a barrier. The layers must also match at the fields that actually occur. With the Poole-Frenkel form above and ideal contacts, giving layer 2 the matched ohmic value of $9\times10^{-14}$ S/cm at $E_m$ still leaves $-0.060$ µC/cm² at the interface after 10 s at 400 V. The unequal capacitive fields change the two conductivities unequally, so the value that gives zero charge depends on the voltage. The channel is also treated as being at one potential, whereas in a transistor that is switched off only its drain side is at the full voltage.

Three further estimates concern breakdown, the width of the interface charge and the voltage lost in the silicon. The final field in layer 1 is 35 % of a rough breakdown field of 3.3 MV/cm. Spread over ionized acceptors at $10^{18}$ cm⁻³, the interface charge would occupy 35 nm, or 1.7 % of layer 1, if every acceptor there were ionized. This is a lower bound: for a 0.8 eV level and capture cross-sections of $10^{-13}$ to $10^{-15}$ cm², the zero-field emission time at 300 K is roughly 0.6 to 60 s, so trap kinetics, which the model omits, can compete with $\tau$ unless the field speeds the emission. In the depletion approximation, p-type silicon doped at $10^{19}$ cm⁻³ would take up about 0.13 V of the 400 V just after the step. The numerical output lists these estimates with the inputs and the single-step results for the example stack in the ohmic and one-dimensional Poole-Frenkel models.

## Numbers as computed

```
INPUTS (rough, GaN-on-silicon buffer regime)
thickness layer 1: 2000 nm
thickness layer 2: 3000 nm
relative permittivity layer 1: 10
relative permittivity layer 2: 9
conductivity layer 1: 1e-13 S/cm
conductivity layer 2: 2e-13 S/cm
voltage step: 400 V
stress time: 10 s
recovery time observed: 10 s
channel electron density: 9e+12 cm^-2
OHMIC MODEL
dielectric time layer 1: 8.854 s
dielectric time layer 2: 3.984 s
relaxation time tau: 6.071 s
initial field layer 1: 0.75 MV/cm
initial field layer 2: 0.8333 MV/cm
final field layer 1: 1.143 MV/cm
final field layer 2: 0.5714 MV/cm
final leakage current: 1.143e-07 A/cm2
final interface charge: -0.5565 uC/cm2
same, elementary charges: -3.474e+12 cm^-2
interface charge at end of stress: -0.4493 uC/cm2
channel charge lost at start of stress: 0.6641 uC/cm2
channel charge lost at end of stress: 0.9449 uC/cm2
channel charge lost just after release: 0.2808 uC/cm2
same, electrons: 1.753e+12 cm^-2
same, share of channel: 19.48 %
channel charge lost after recovery time: 0.05409 uC/cm2
same, share of channel: 3.751 %
zero-charge conductivity layer 2 (root search): 9e-14 S/cm
same for 500 nm / 4000 nm layers: 9e-14 S/cm
POOLE-FRENKEL CONDUCTION (same conductivities at mean field)
mean field: 0.8 MV/cm
optical relative permittivity: 5.3
barrier lowering at mean field: 0.2949 eV
final field layer 1: 0.8499 MV/cm
final field layer 2: 0.7667 MV/cm
final interface charge: -0.1415 uC/cm2
time to 63.2 % of final charge: 0.8869 s
time to fall to 36.8 % at zero bias: 3.326e+04 s
channel loss after long stress, ohmic: 0.3478 uC/cm2
channel loss after long stress, Poole-Frenkel: 0.08846 uC/cm2
extra small step: 0.1 V
small-step time, nonlinear equation: 0.8485 s
small-step time, differential formula: 0.84979 s
OTHER NEGLECTED EFFECTS (rough)
final field 1 / breakdown field 3.3 MV/cm: 0.3463
charge width at 1e18 cm^-3 acceptors: 34.74 nm
voltage drop in silicon doped 1e19 cm^-3: 0.1328 V
activation energy: 0.8 eV
tau at 425 K instead of 300 K: 0.6769 ms
```
